# Why a Two-Term Legendre Expansion Fails for Streaming Electrons

## Definitions and conventions

Electrons move in a uniform field. Let $z$ be the direction of the electric force, so that an electron between collisions has the constant acceleration $a=eE/m>0$ along $z$. The distribution $f(v,\mu)$ depends on the speed $v$ and on $\mu=\cos\theta$, where $\theta$ is the angle between the velocity and $z$. It is expanded as

$$f(v,\mu)=\sum_{l\ge0}f_l(v)P_l(\mu),\qquad f_l=\frac{2l+1}{2}\int_{-1}^{1}f\,P_l\,d\mu .$$

The prefactor follows from $\int_{-1}^1P_l^2\,d\mu=2/(2l+1)$. The first polynomials are $P_0=1$, $P_1=\mu$ and $P_2=(3\mu^2-1)/2$. If the factor $2l+1$ were written outside the coefficients, the ratios below would change but the distribution would not.

The volume element in velocity space is $2\pi v^2\,dv\,d\mu$. The density $n$ and the drift velocity $u$ are therefore

$$n=4\pi\int v^2f_0\,dv,\qquad nu=2\pi\iint v^3\mu f\,d\mu\,dv=\frac{4\pi}{3}\int v^3f_1\,dv ,$$

because $\int\mu f\,d\mu=2f_1/3$. The two-term expansion keeps $f_0+f_1\mu$ and sets every higher coefficient to zero.

## The needle and its truncation

If all electrons of speed $v$ move straight along the force, then $f=G(v)\,\delta(1-\mu)$, with the delta function normalized to unit integral over $-1\le\mu\le1$. Since $P_l(1)=1$,

$$f_l=\frac{2l+1}{2}G,\qquad f_1=3f_0,\qquad f_2=5f_0 .$$

The coefficients grow with $l$, so there is no small remainder to neglect. The delta function is not essential: for the smooth distribution $e^{\kappa(\mu-1)}$ with $\kappa=2000$, quadrature gives $f_1/f_0=2.999$ and $f_2/f_0=4.993$.

The truncated needle is $f_0(1+3\mu)$. It vanishes at $\mu=-1/3$, is negative for $\mu<-1/3$, and reaches $-2f_0$ at $\mu=-1$. Equal intervals of $\mu$ cover equal solid angles, so the negative region is $(2/3)/2=1/3$ of all directions.

For a general distribution, write $r=f_1/f_0$ and let angle brackets denote the average over directions at fixed speed. Then

$$r=\frac{\tfrac32\int\mu f\,d\mu}{\tfrac12\int f\,d\mu}=3\langle\mu\rangle .$$

A nonnegative $f$ has $|\langle\mu\rangle|\le1$, hence $|r|\le3$. The truncation $f_0(1+r\mu)$ is nonnegative for all $\mu$ only if $|r|\le1$. Between these bounds lie physically possible distributions whose truncations are not distributions. The dividing line is $|\langle\mu\rangle|=1/3$, which is a modest anisotropy. Electrons filling a cone of half-angle $\theta_c$ uniformly have $\langle\mu\rangle=(1+\cos\theta_c)/2$. This exceeds $1/3$ when $\cos\theta_c>-1/3$, that is, for every half-angle below $109.5^\circ$.

When $r>1$, the negative values occupy $-1\le\mu<-1/r$, a fraction $(1-1/r)/2$ of directions. The number they contain, per electron at that speed, follows with $s=1+r\mu$:

$$\frac12\int_{-1}^{-1/r}(1+r\mu)\,d\mu=\frac1{2r}\int_{1-r}^{0}s\,ds=-\frac{(r-1)^2}{4r}.$$

For the needle this is $-1/3$. The positive directions then hold $4/3$ of an electron, so that the total remains one.

More terms do not restore positivity. Let $S_L(\mu)=\sum_{l=0}^{L}(2l+1)P_l(\mu)$ be the truncated needle divided by $f_0$, with $L\ge1$. It has the same projections as the needle on all polynomials up to degree $L$. Applied to the polynomial $1-\mu$, which vanishes at $\mu=1$, this gives

$$\frac12\int_{-1}^{1}(1-\mu)S_L\,d\mu=0 .$$

The weight $1-\mu$ is positive everywhere except at the end point, and $S_L$ is not identically zero. It must therefore take negative values. Its minimum is $-2.00$ with two terms, $-4.00$ with four and $-8.92$ with eight.

## Why negativity alone is not the failure

The density uses $f_0$ and the drift velocity uses $f_1$. If both coefficients are the true ones, the truncated function gives both quantities correctly, however negative it is in some directions. A transport calculation does not know these coefficients beforehand. It finds them from equations, and the question is what omitting $f_2$ does to those equations.

The Boltzmann equation is $\partial_tf+a\,\partial f/\partial v_z=C$, where $C$ is the collision term. From $\mu=v_z/v$ one has $\partial v/\partial v_z=\mu$ and $\partial\mu/\partial v_z=1/v-v_z^2/v^3=(1-\mu^2)/v$. Hence

$$\frac{\partial f}{\partial v_z}=\mu\,\partial_vf+\frac{1-\mu^2}{v}\,\partial_\mu f .$$

To project on $l=0$, take $\frac12\int d\mu$. The first term gives $f_1'/3$, where a prime means $d/dv$. In the second, integration by parts has no boundary term because $1-\mu^2$ vanishes at both ends, and it leaves $\frac1{2v}\int2\mu f\,d\mu=2f_1/(3v)$. Thus

$$\partial_tf_0+\frac a3\left(f_1'+\frac{2f_1}{v}\right)=C_0 .$$

To project on $l=1$, take $\frac32\int\mu\,d\mu$. With $\mu^2=\frac13+\frac23P_2$, the first term is

$$\frac32\,\partial_v\int\mu^2f\,d\mu=\frac32\,\partial_v\left(\frac23f_0+\frac4{15}f_2\right)=f_0'+\frac25f_2' .$$

The second, again by parts, is

$$-\frac3{2v}\int(1-3\mu^2)f\,d\mu=\frac3v\int P_2f\,d\mu=\frac{6f_2}{5v}.$$

Together,

$$\partial_tf_1+a\left[f_0'+\frac25\left(f_2'+\frac{3f_2}{v}\right)\right]=C_1 .$$

The two-term theory keeps $f_0'$ and drops the rest of the bracket. The $l=0$ equation is untouched, since it contains no $f_2$.

The physical content of the omission is seen in the mean square cosine,

$$\langle\mu^2\rangle=\frac{\frac12\int\mu^2f\,d\mu}{f_0}=\frac13+\frac{2}{15}\frac{f_2}{f_0}.$$

With $f_2=0$ it equals $1/3$: one third of the kinetic energy is assigned to motion along the field, as in an isotropic gas. For the needle it is 1. The two-term theory allows a net flow but makes the mean square velocity component the same in every direction.

## The solvable streaming model

Suppose that electrons start at rest, accelerate without collisions to a threshold speed $v_0$, there lose all their energy at once, and start again. In the steady state each electron spends equal times in equal intervals of speed, so the number per unit speed is $n/v_0$ for $0<v<v_0$. Equating this to $4\pi v^2f_0$ gives

$$f_0=\frac A{v^2},\qquad f_1=\frac{3A}{v^2},\qquad f_2=\frac{5A}{v^2},\qquad A=\frac n{4\pi v_0}.$$

Between the end points there are no collisions. The $l=0$ equation holds, since $f_1'+2f_1/v=(-6+6)A/v^3=0$. In the $l=1$ equation the two parts are

$$f_0'=-\frac{2A}{v^3},\qquad \frac25\left(f_2'+\frac{3f_2}{v}\right)=\frac25\,\frac{(-10+15)A}{v^3}=+\frac{2A}{v^3}.$$

They cancel. The dropped term is as large as the kept one, and it is what allows $f_0$ to vary with speed when there are no collisions.

Without it, the equations read $f_0'=0$ and $(v^2f_1)'=0$. Their solution is $f_0=c$ and $f_1=B/v^2$ with constants $c$ and $B$. For positive $c$ and $B$ the ratio $f_1/f_0=B/(cv^2)$ exceeds 3 for $v<\sqrt{B/(3c)}$. No nonnegative distribution has such a pair of coefficients, so this defect is worse than a negative truncation of true coefficients.

The drift velocity suffers as well. The true value is $v_0/2$, the mean of a uniform distribution of speeds. The two-term solution gives

$$u=\frac{\frac13\int_0^{v_0}v^3f_1\,dv}{\int_0^{v_0}v^2f_0\,dv}=\frac{Bv_0^2/6}{cv_0^3/3}=\frac{B}{2cv_0}=\frac{r_0v_0}{2},\qquad r_0=\frac{f_1(v_0)}{f_0(v_0)} .$$

The result depends on the ratio imposed at threshold. If the correct needle ratio $r_0=3$ is supplied, the result is $u=3v_0/2$, although no electron in the model moves faster than $v_0$. Correct boundary information does not repair the missing term.

The same error appears in time. Without collisions, differentiate the two-term $l=0$ equation with respect to time and insert $\partial_tf_1=-af_0'$:

$$\partial_t^2f_0=-\frac a3\left(\partial_v+\frac2v\right)\partial_tf_1=\frac{a^2}{3}\left(f_0''+\frac{2f_0'}{v}\right).$$

For $h=vf_0$ one has $h''=v(f_0''+2f_0'/v)$, so $\partial_t^2h=(a^2/3)h''$. This is a wave equation in speed space, with fronts moving at $a/\sqrt3=0.577a$. An electron released from rest gains speed at the rate $a$. In the two-term theory the first arrival at threshold is therefore later by a factor $\sqrt3$. Keeping more terms raises the fastest front, found from the largest eigenvalue of multiplication by $\mu$ among the retained polynomials, to $0.861a$ with four terms and $0.960a$ with eight. The front speed improves although the truncated needle remains negative somewhere.

## The opposite limit: frequent randomizing collisions

The expansion works when collisions erase direction faster than the field creates it. Let them relax the coefficients with $l\ge1$ at a constant rate $\nu$, so that $C_l=-\nu f_l$, and let the field be weak. To leading order in $a$, the steady $l=1$ equation gives $f_1=-(a/\nu)f_0'$.

The source of $f_2$ comes from the streaming operator acting on $f_1\mu$, which gives $\mu^2f_1'+(1-\mu^2)f_1/v$. Its $P_2$ part is $\frac23(f_1'-f_1/v)$, hence

$$f_2=-\frac{2a}{3\nu}\left(f_1'-\frac{f_1}{v}\right).$$

For a Maxwellian $f_0\propto e^{-v^2/w^2}$, with $w$ the thermal speed scale, $f_1=(2av/\nu w^2)f_0$. Then $f_1'-f_1/v=(2av/\nu w^2)f_0'=-(4av^2/\nu w^4)f_0$, and

$$\frac{f_2}{f_0}=\frac{8a^2v^2}{3\nu^2w^4}=\frac23\left(\frac{f_1}{f_0}\right)^2 .$$

The neglected coefficient is of second order in the field. The ratio $f_1/f_0$ grows with speed, however, and passes 1 at $v=\nu w^2/(2a)$. Even a weak field thus leaves a fast tail in which this approximation is not valid. That tail matters little for the density when it is thinly populated, but it can matter for processes with a high threshold.

## Streaming with aluminium nitride parameters

In a polar semiconductor the emission of longitudinal optical phonons provides the threshold. Take rough values typical of AlN: mass $m=0.30\,m_e$, phonon energy $\hbar\omega=0.10$ eV, and relative permittivities 4.6 at high frequency and 8.5 for static fields. The field is 0.1 MV/cm and the temperature 300 K. The threshold speed is

$$v_0=\sqrt{2\hbar\omega/m}=3.42\times10^7\ \text{cm/s},$$

and the ideal flight time from rest is

$$\frac{mv_0}{eE}=\frac{(2.73\times10^{-31}\,\text{kg})(3.42\times10^5\,\text{m/s})}{1.60\times10^{-12}\,\text{N}}\approx58\ \text{fs}.$$

The two-term front would need $\sqrt3\times58.4\approx101$ fs.

Real emission takes a finite time and leaves the electron with some velocity, so the needle is an idealization. A Monte Carlo calculation shows how much of the argument survives. It follows electrons in one parabolic, isotropic band with Fröhlich emission and absorption of phonons. The dimensionless coupling is 0.637 and the thermal phonon number 0.0213. No needle is assumed.

For speeds between $0.5v_0$ and $v_0$, taken together, the result is $r=1.88$, or $\langle\mu\rangle=0.63$. This is well short of 3 and well above 1. The truncation has the minimum $1-1.88=-0.88$ in units of $f_0$, it is negative in $(1-1/1.88)/2=23\%$ of directions, and the negative region holds $-0.88^2/(4\times1.88)=-0.10$ per electron. In the backward cap $\mu<-1/3$ the simulation finds 5.0% of the electrons of this shell, where the truncation gives $-8.5\%$.

Below threshold the ratio rises with speed: 0.72 for $0.2$–$0.3v_0$, 1.47 for $0.5$–$0.6v_0$, and 2.19 for $0.9$–$1.0v_0$, each with a sampling uncertainty of about 0.01. During free flight the field adds forward velocity while the transverse velocity stays constant, so an electron gaining speed turns towards the axis. Of the three intervals quoted, the slowest is the least needle-like.

The mean square cosine in the upper shell is 0.567. Inverting the relation given earlier, $f_2/f_0=\frac{15}{2}(0.567-0.333)\approx1.75$, almost as large as $f_1/f_0$.

The effect on the equation can be measured without differentiating noisy data. Multiply the bracket of the $l=1$ equation by $4\pi v^3$ and integrate up to $v_1=0.9v_0$:

$$K=4\pi\left[v_1^3f_0(v_1)-3\int_0^{v_1}v^2f_0\,dv\right],\qquad D=\frac{8\pi}{5}v_1^3f_2(v_1).$$

Here $K$ is the kept part and $D$ the dropped part. Both have the unit of density; the label "$v_0n$" in the numerical output contains a superfluous $v_0$. For the ideal needle $K=-1.8n$ and $D=+1.8n$. The simulation, with edge values averaged over $0.8$–$1.0v_0$, gives $K=-0.69n$ and $D=+1.00n$.

In the steady state $a(K+D)$ is three times the rate at which collisions add forward velocity to the electrons inside this ball. The sum is $+0.31n$ ($+0.32n$ if the edge values are averaged over the narrower range $0.88$–$0.92v_0$): electrons that emit a phonon above threshold enter the ball with forward velocity left over, and they bring in more than absorption carries out. With $K$ alone the balance would be negative. For these coefficients, dropping $f_2$ reverses the sign of the collisional supply.

The drift velocity is $1.86\times10^7$ cm/s, 9% above the ideal $v_0/2=1.71\times10^7$ cm/s. The mean energy is 0.075 eV, against $\hbar\omega/3=0.033$ eV for the ideal needle. At this field the ideal model gives the drift velocity much better than the energy; a single field does not show that this holds generally.

At 0.002 MV/cm, with the other parameters unchanged, the upper shell has $r\approx0.4$, with a sampling uncertainty of a few hundredths, and $\langle\mu^2\rangle=0.349$. The shell-averaged truncation is positive, with minimum about $0.6f_0$, and the spread is close to isotropic. The Maxwellian estimate above would give $f_2/f_0\approx\frac23(0.4)^2\approx0.11$ and $\langle\mu^2\rangle=0.348$. The agreement should not be overread. The estimate assumes one constant relaxation rate, which phonon scattering does not have, and the simulated distribution is not thermal: its mean energy is about 10–11% above the thermal value. Phonons of a single energy change an electron's energy in whole steps and cannot relax the remainder, which even a weak field slowly redistributes. The whole steps are restored by the phonons alone: at zero field, a thermal sample from which only whole phonon energies have been removed starts with about 0.86 of the thermal energy and returns to the full thermal value within sampling noise.

## How far the example represents real material

These numbers describe a model in the regime of AlN and are not predictions of measured velocities. Its most doubtful assumption is that collisions are separate events with sharp energies: the largest emission rate is 0.86 of the phonon angular frequency, so the energy broadening is comparable with the phonon energy. How far this moves $r$ has not been calculated. Real crystals also scatter electrons from defects, impurities and acoustic phonons. If a rough mobility of 300 cm²/Vs is attributed entirely to isotropic elastic scattering, the collision time is 51 fs, close to the flight time, and $r$ in the upper shell falls from 1.88 to 1.29. Raising the temperature to 500 K, without elastic scattering, gives 1.33. Each change alone leaves this shell average above 1, but both together bring it slightly below 1, to about 0.94. Even then $r$ slightly exceeds 1 close to $v_0$, so the truncation is still negative there in some directions. At the values used here, elastic scattering and a higher temperature weaken the negative truncation and confine it to faster electrons, but do not remove it. Stronger scattering may do so at the speeds around threshold.

Other corrections are smaller or depend on the operating conditions. The weak-coupling estimate of the polaron mass increase is 11%. The ratio of phonon energy to gap, which sets the scale of nonparabolicity, is 0.016, and a mass of $0.32\,m_e$ would lower $v_0$ by 3%. Of the order of $10^{-5}$ of the electrons exceed 0.7 eV, a rough energy for the upper valleys. Above about 1 eV a forward-moving electron in this parabolic model gains on average more energy from the field than it loses to phonons, so the steady state used here is strictly a long-lived one; so few electrons get there that the ratios above are not affected. At a density of $10^{16}$ cm$^{-3}$ degeneracy is negligible, but with a phonon lifetime of 0.5 ps the emitted phonons, if spread evenly over the modes with wave number below $mv_0/\hbar$, add about 0.008 per mode to the thermal 0.021, which would increase absorption. This is an order of magnitude only, since about half of the emitted phonons have larger wave numbers and their directions are not evenly spread. Without heat removal the crystal warms by 1.2 K/ns, so a fixed temperature requires short pulses or effective cooling. The field is about 1% of a rough breakdown field of 10 MV/cm, and interband tunnelling is negligible. High-voltage devices can reach fields far above 0.1 MV/cm, where electrons need not remain near the first phonon threshold and these ratios should not be carried over.

The practical criterion concerns the distribution and not the field alone. A ratio $f_1/f_0$ approaching 1 in the speeds that carry the current warns that $f_2$ may no longer be small. A small ratio is not sufficient by itself, since a distribution with equal forward and backward beams has $f_1=0$ but $f_2=5f_0$. Where $f_2$ is comparable with $f_0$, higher coefficients or a direct simulation are needed.

## Computed results

```
NEEDLE
narrow f1/f0, f2/f0 (quadrature): 2.999, 4.993
negative share of directions: 0.3333
negative number per electron: -0.3333
lowest truncated value / f0: -2.000
cone half-angle limit: 109.5 deg
2 terms: minimum/f0 -2.00, front/a 0.5774
4 terms: minimum/f0 -4.00, front/a 0.8611
8 terms: minimum/f0 -8.92, front/a 0.9603
l=1 kept term: -2*A/v**3; dropped: 2*A/v**3
AlN INPUTS (rough)
mass 0.30 m_e, phonon energy 0.10 eV
permittivities: high-frequency 4.6, static 8.5
field 0.1 MV/cm, weak field 0.002 MV/cm, T 300 K
STREAMING SCALES
threshold speed v0: 3.424e+07 cm/s
ideal mean velocity v0/2: 1.712e+07 cm/s
Froehlich coupling: 0.637
thermal phonon number: 0.0213
flight time to threshold: 58.4 fs
two-term front time: 101.2 fs
MONTE CARLO, shell 0.5-1.0 v0 unless stated
f1/f0 main: 1.88; weak field: 0.41
mean mu^2 main: 0.567; weak field: 0.349
f1/f0 main, 0.2-0.3 v0: 0.72
f1/f0 main, 0.5-0.6 v0: 1.47
f1/f0 main, 0.7-0.8 v0: 1.88
f1/f0 main, 0.9-1.0 v0: 2.19
truncation minimum/f0: -0.88; negative directions: 0.234
negative number per electron: -0.103
share with mu<-1/3: true 0.050, truncated -0.085
ball 0.9 v0: kept -0.691, dropped 1.002 (units v0 n)
drift velocity: 1.864e+07 cm/s
mean energy: 0.075 eV
energy loss/gain: 0.999
Mean energy / thermal energy:
  zero field: start 0.859, later 0.998
  0.001 MV/cm, not settled: 1.069
  0.002 MV/cm, settled: 1.098
NEGLECTED EFFECTS
elastic time 51.2 fs from mobility 300 cm2/Vs
f1/f0 with elastic scattering: 1.29
f1/f0 at 500 K: 1.33
peak emission rate/omega (broadening): 0.86
polaron mass shift, coupling/6: 0.106
nonparabolicity, phonon energy/gap (6.2 eV): 0.016
speed change for mass 0.32 m_e: -0.032
share above 0.7 eV (upper valleys): 1.02e-05
density 1e+16 cm^-3; density/Nc: 2.43e-03
plasmon energy: 0.0032 eV
extra phonons per mode, life 0.5 ps: 0.0079
heating, 2.4 J/(cm3 K): 1.24 K/ns
field/breakdown field (10 MV/cm): 0.010
interband tunnelling exponent: 5776
```
